# Thermal Franck-Condon Factor of One Displaced Mode and Its Limits: verification in Python

```python
"""Thermal Franck-Condon factor of one displaced harmonic mode.

Result under test, for a net gain of p vibrational quanta:
  W_p = exp(-S coth(theta/2) + p theta/2) I_|p|(S / sinh(theta/2))
S      Huang-Rhys factor; the minima differ by sqrt(2 S) in the coordinate q
theta  hbar omega / (k_B T);  n = 1/(exp(theta) - 1) is the mean occupation
Limits: Poisson law exp(-S) S^p / p! for T -> 0, and the activated Gaussian
  G_p = sqrt(theta/(4 pi S)) exp(-theta (p-S)^2 / (4 S))
for theta -> 0 at fixed S*theta and p*theta.
"""
import numpy as np
from scipy import constants, integrate, linalg, optimize, special, stats

KB = constants.k / constants.e * 1e3          # meV/K
HBAR = constants.hbar / constants.e * 1e3     # meV s


def occupation(theta):
    return 1.0 / np.expm1(theta)


def log_bessel_factor(S, p, theta):
    # ive is exp(-z) I(z); coth(theta/2) - 1/sinh(theta/2) = tanh(theta/4)
    z = S / np.sinh(theta / 2)
    return (-S * np.tanh(theta / 4) + p * theta / 2
            + np.log(special.ive(abs(p), z)))


def bessel_factor(S, p, theta):
    return np.exp(log_bessel_factor(S, p, theta))


def gaussian_factor(S, p, theta):
    return (np.sqrt(theta / (4 * np.pi * S))
            * np.exp(-theta * (p - S)**2 / (4 * S)))


def leading_error(S, p, theta):
    return (theta**3 * (p**2 - S**2)**2 / (192 * S**3) + theta / (16 * S)
            + theta**2 / 48 - theta**2 * p**2 / (16 * S**2))


def oscillator_functions(q, count):
    f = np.zeros((count, q.size))
    f[0] = np.pi**-0.25 * np.exp(-q**2 / 2)
    f[1] = np.sqrt(2.0) * q * f[0]
    for m in range(1, count - 1):
        f[m + 1] = (np.sqrt(2 / (m + 1)) * q * f[m]
                    - np.sqrt(m / (m + 1)) * f[m - 1])
    return f


quantum, S, coupling = 20.0, 15.0, 1.0        # meV, 1, meV
gaps = (5, 30)
theta_300 = quantum / (KB * 300)
theta_600 = quantum / (KB * 600)

# Squared overlaps by quadrature of the wavefunctions
levels = 141
q = np.arange(-26.0, 32.0, 0.02)
initial = oscillator_functions(q, levels)
final = oscillator_functions(q - np.sqrt(2 * S), levels)
overlap2 = (final @ initial.T * 0.02)**2      # row: final, column: initial
m = np.arange(levels)
change = m[:, None] - m[None, :]


def overlap_sum(p, theta):
    weights = -np.expm1(-theta) * np.exp(-theta * m)
    # diagonal with offset -p holds final level = initial level + p
    start = max(0, -p)
    diagonal = np.diagonal(overlap2, offset=-p)
    return np.sum(weights[start:start + diagonal.size] * diagonal)


worst = 0.0
for theta in (theta_300, theta_600):
    for p in range(-10, 41):
        direct = overlap_sum(p, theta)
        worst = max(worst, abs(bessel_factor(S, p, theta) / direct - 1))
assert worst < 1e-8

# Detailed balance, mean and variance from the overlaps alone
for p in (1, 5, 10):
    ratio = overlap_sum(-p, theta_300) / overlap_sum(p, theta_300)
    assert abs(ratio / np.exp(-p * theta_300) - 1) < 1e-8
n300 = occupation(theta_300)
joint = overlap2 * (-np.expm1(-theta_300) * np.exp(-theta_300 * m))
mean_change = np.sum(joint * change)
variance = np.sum(joint * change**2) - mean_change**2
assert abs(mean_change - S) < 1e-7
assert abs(variance - S * (2 * n300 + 1)) < 1e-6

# Generating function: overlap sum against the closed form


def generating(phi, n):
    return np.exp(-S * (2 * n + 1) + S * (n + 1) * np.exp(1j * phi)
                  + S * n * np.exp(-1j * phi))


for phi in (0.2, 0.5, -0.9):
    direct = np.sum(joint * np.exp(1j * change * phi))
    assert abs(direct - generating(phi, n300)) < 1e-9

# Its Fourier coefficients, and the difference of two Poisson counts
angles = 2 * np.pi * np.arange(512) / 512
counts = np.arange(0, 200)
for p in (-4, 0, 5, 30):
    fourier = np.mean(generating(angles, n300) * np.exp(-1j * p * angles))
    skellam = np.sum(stats.poisson.pmf(counts + p, S * (n300 + 1))
                     * stats.poisson.pmf(counts, S * n300))
    assert abs(fourier - bessel_factor(S, p, theta_300)) < 1e-12
    assert abs(skellam - bessel_factor(S, p, theta_300)) < 1e-12

# Displacement operators as matrices: product rule and thermal average
size = 150
lower = np.diag(np.sqrt(np.arange(1.0, size)), 1)


def displacement(alpha):
    return linalg.expm(alpha * lower.T - np.conj(alpha) * lower)


g, phi = 1.2, 0.8
alpha, beta = g * np.exp(-1j * phi), -g
rotation = np.exp(-1j * phi * np.arange(size))
rotated = rotation[:, None] * displacement(g) * rotation.conj()[None, :]
product = rotated @ displacement(beta)
combined = displacement(alpha + beta) * np.exp(1j * g**2 * np.sin(phi))
assert np.max(abs(product[:20, :20] - combined[:20, :20])) < 1e-10
n_test = 0.8
x = n_test / (n_test + 1)
thermal = (1 - x) * x**np.arange(size)
average = np.sum(thermal * np.diag(displacement(alpha + beta)))
assert abs(average - np.exp(-abs(alpha + beta)**2 * (n_test + 0.5))) < 1e-10
for k in (1, 2, 3, 4):
    falling = special.poch(np.arange(size) - k + 1.0, k)
    moment = np.sum(thermal * falling)
    assert abs(moment / (special.factorial(k) * n_test**k) - 1) < 1e-10

# Zero temperature: ground-state overlaps, and the first thermal correction
for p in range(0, 41):
    assert abs(overlap2[p, 0] - stats.poisson.pmf(p, S)) < 1e-12
n_small = 1e-6
theta_cold = np.log1p(1 / n_small)
for p in gaps:
    slope = (bessel_factor(S, p, theta_cold) / stats.poisson.pmf(p, S)
             - 1) / n_small
    assert abs(slope - (p - 2 * S + S**2 / (p + 1))) < 1e-2
assert bessel_factor(S, -5, theta_cold) < 1e-25

# High temperature: the error of the Gaussian at fixed S*theta and p*theta
for scaled_gap in (4, 24):
    t = 0.05
    S_big, p_big = 12 / t, int(round(scaled_gap / t))
    error = (bessel_factor(S_big, p_big, t)
             / gaussian_factor(S_big, p_big, t) - 1)
    assert abs(error / leading_error(S_big, p_big, t) - 1) < 0.01

# Crossing of the parabolas and classical density of the energy gap at zero
barriers = {}
for p in gaps:
    def lower_curve(y):
        return quantum * y**2 / 2

    def gap_energy(y):
        return (lower_curve(y) - lower_curve(y - np.sqrt(2 * S))
                + p * quantum)

    crossing = optimize.brentq(gap_energy, -50, 50)
    barriers[p] = lower_curve(crossing)
    assert abs(barriers[p] - quantum * (p - S)**2 / (4 * S)) < 1e-8
    kT = KB * 300
    partition = integrate.quad(lambda y: np.exp(-lower_curve(y) / kT),
                               -15, 15, points=[0])[0]
    gradient = (gap_energy(crossing + 0.5) - gap_energy(crossing - 0.5))
    density = np.exp(-barriers[p] / kT) / partition / abs(gradient)
    assert abs(density * quantum / gaussian_factor(S, p, theta_300) - 1) < 1e-7


def activation(p, theta, with_root):
    # minus d ln(W) / d(1/kT), or of W sqrt(T) when with_root is true
    h = 1e-4 * theta
    slope = (log_bessel_factor(S, p, theta + h)
             - log_bessel_factor(S, p, theta - h)) / (2 * h)
    return -quantum * (slope - (0.5 / theta if with_root else 0.0))


for p in gaps:
    assert abs(activation(p, 0.05, True) / barriers[p] - 1) < 0.01
    assert abs(activation(p, 25.0, False)) < 1e-3
assert abs(activation(-5, 25.0, False) - 5 * quantum) < 1e-3

rate_unit = 2 * np.pi * coupling**2 / (HBAR * quantum)
print(f"quantum = {quantum:.1f} meV, S = {S:.1f}, V = {coupling:.1f} meV")
print(f"reorganization energy = {S * quantum:.1f} meV")
print(f"rate for W = 1: {rate_unit:.4e} 1/s")
print(f"largest relative deviation, Bessel vs overlap sums: {worst:.1e}")
print(f"300 K: mean p = {mean_change:.4f}, variance = {variance:.4f}")
for T in (10, 100, 300, 600, 1000):
    theta = quantum / (KB * T)
    print(f"T = {T} K: theta = {theta:.4f}, n = {occupation(theta):.4e}, "
          f"z = {S / np.sinh(theta / 2):.4e}")
for p in gaps:
    print(f"p = {p}: gap = {p * quantum:.1f} meV, "
          f"crossing height = {barriers[p]:.3f} meV")
    print(f"  Poisson value at T = 0: {stats.poisson.pmf(p, S):.4e}")
    print(f"  overlap sum at 300 K: {overlap_sum(p, theta_300):.6e}")
    for T in (10, 100, 300, 600, 1000):
        theta = quantum / (KB * T)
        W, G = bessel_factor(S, p, theta), gaussian_factor(S, p, theta)
        print(f"  {T} K: W = {W:.4e}, G = {G:.4e}, W/G = {W / G:.4e}, "
              f"k = {rate_unit * W:.3e} 1/s")
    for T in (300, 600, 1000):
        theta = quantum / (KB * T)
        print(f"  {T} K: predicted W/G = {1 + leading_error(S, p, theta):.4f}"
              f", slope energy of W sqrt(T) = "
              f"{activation(p, theta, True):.3f} meV")
print(f"p = -5, theta = 25: slope energy of W = "
      f"{activation(-5, 25.0, False):.3f} meV")
print("all tests passed")
```

Output:

```
quantum = 20.0 meV, S = 15.0, V = 1.0 meV
reorganization energy = 300.0 meV
rate for W = 1: 4.7729e+11 1/s
largest relative deviation, Bessel vs overlap sums: 6.2e-14
300 K: mean p = 15.0000, variance = 40.6931
T = 10 K: theta = 23.2090, n = 8.3261e-11, z = 2.7374e-04
T = 100 K: theta = 2.3209, n = 1.0887e-01, z = 1.0424e+01
T = 300 K: theta = 0.7736, n = 8.5644e-01, z = 3.7828e+01
T = 600 K: theta = 0.3868, n = 2.1174e+00, z = 7.7075e+01
T = 1000 K: theta = 0.2321, n = 3.8280e+00, z = 1.2897e+02
p = 5: gap = 100.0 meV, crossing height = 33.333 meV
  Poisson value at T = 0: 1.9358e-03
  overlap sum at 300 K: 1.835347e-02
  10 K: W = 1.9358e-03, G = 5.5708e-18, W/G = 3.4749e+14, k = 9.239e+08 1/s
  100 K: W = 4.7333e-03, G = 2.3187e-03, W/G = 2.0413e+00, k = 2.259e+09 1/s
  300 K: W = 1.8353e-02, G = 1.7646e-02, W/G = 1.0401e+00, k = 8.760e+09 1/s
  600 K: W = 2.3947e-02, G = 2.3775e-02, W/G = 1.0073e+00, k = 1.143e+10 1/s
  1000 K: W = 2.3893e-02, G = 2.3833e-02, W/G = 1.0025e+00, k = 1.140e+10 1/s
  300 K: predicted W/G = 1.0401, slope energy of W sqrt(T) = 30.702 meV
  600 K: predicted W/G = 1.0073, slope energy of W sqrt(T) = 32.488 meV
  1000 K: predicted W/G = 1.0025, slope energy of W sqrt(T) = 32.922 meV
p = 30: gap = 600.0 meV, crossing height = 75.000 meV
  Poisson value at T = 0: 2.2114e-04
  overlap sum at 300 K: 4.157228e-03
  10 K: W = 2.2114e-04, G = 5.5827e-39, W/G = 3.9611e+34, k = 1.055e+08 1/s
  100 K: W = 4.4478e-04, G = 1.8422e-05, W/G = 2.4143e+01, k = 2.123e+08 1/s
  300 K: W = 4.1572e-03, G = 3.5211e-03, W/G = 1.1807e+00, k = 1.984e+09 1/s
  600 K: W = 1.0704e-02, G = 1.0620e-02, W/G = 1.0079e+00, k = 5.109e+09 1/s
  1000 K: W = 1.4658e-02, G = 1.4696e-02, W/G = 9.9746e-01, k = 6.996e+09 1/s
  300 K: predicted W/G = 1.1916, slope energy of W sqrt(T) = 60.455 meV
  600 K: predicted W/G = 1.0080, slope energy of W sqrt(T) = 72.256 meV
  1000 K: predicted W/G = 0.9974, slope energy of W sqrt(T) = 74.762 meV
p = -5, theta = 25: slope energy of W = 100.000 meV
all tests passed
```
